# Elliptic Growth Spirals: Affine Reduction to the Isotropic Spiral and Its Period: a numerical check

```python
"""
Result under test: a growth spiral whose straight-step speed v0*h(n) and step
free energy g0*h(n) share one elliptic support function h(n) becomes, under
x = a*X, y = b*Y, the isotropic spiral V = v0*(1 - rho0*K), with equal period
T = 2*pi*rho0/(omega*v0).
Symbols: n step normal; a, b semi-axes of the ellipse (a*b = 1 in the spirals);
K curvature in the mapped plane; rho0 capillary length; omega rotation
eigenvalue of the isotropic spiral in units v0/rho0.
The front tracker works in the physical plane, in units rho0 = v0 = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded


def support(nx, ny, axes):
    return np.sqrt((axes[0] * nx) ** 2 + (axes[1] * ny) ** 2)


def cross(p, q):
    return p[0] * q[1] - p[1] * q[0]


def check_wulff_shape(axes):
    """Inner envelope of the Wulff lines against the ellipse radius."""
    theta = np.linspace(0, 2 * np.pi, 40001)
    h = support(np.cos(theta), np.sin(theta), axes)
    worst = 0.0
    for phi in np.linspace(0.1, 6.1, 17):
        c = np.cos(theta - phi)
        radius = np.min(h[c > 0.01] / c[c > 0.01])
        ellipse = 1 / np.hypot(np.cos(phi) / axes[0], np.sin(phi) / axes[1])
        worst = max(worst, abs(radius / ellipse - 1))
    return worst


def check_local_identities(axes):
    """Random curve elements: curvature and normal speed in both planes."""
    rng = np.random.default_rng(4)
    scale = np.array(axes)
    worst_curvature = worst_speed = worst_stiffness = 0.0
    eps = 1e-3
    for _ in range(200):
        p, q, w = rng.normal(size=(3, 2))   # first, second derivative, velocity
        kappa = cross(p, q) / np.hypot(*p) ** 3
        P, Q, W = p / scale, q / scale, w / scale
        K = cross(P, Q) / np.hypot(*P) ** 3
        n = np.array([-p[1], p[0]]) / np.hypot(*p)
        N = np.array([-P[1], P[0]]) / np.hypot(*P)
        angle = np.arctan2(n[1], n[0])
        trio = angle + eps * np.array([-1, 0, 1])
        h = support(np.cos(trio), np.sin(trio), axes)
        stiffness = h[1] + (h[0] - 2 * h[1] + h[2]) / eps ** 2
        worst_curvature = max(worst_curvature,
                              abs(K - stiffness * kappa) / (1 + abs(K)))
        worst_speed = max(worst_speed, abs(n @ w - h[1] * (N @ W)))
        closed = (axes[0] * axes[1]) ** 2 / h[1] ** 3
        worst_stiffness = max(worst_stiffness, abs(stiffness / closed - 1))
    return worst_curvature, worst_speed, worst_stiffness


def isotropic_eigenvalue():
    """Bisection on the rotation rate of the rigidly rotating spiral."""
    def arm_runs_up(omega):
        def rhs(r, y):
            psi = y[0]
            return [(1 + psi ** 2) * (np.sqrt(1 + psi ** 2) - omega * r - psi / r)]

        def up(r, y):
            return y[0] - omega * r - 3

        def down(r, y):
            return y[0] - omega * r + 1
        up.terminal = down.terminal = True
        start = 1e-4
        sol = solve_ivp(rhs, (start, 60), [start / 2], method="LSODA",
                        rtol=1e-10, atol=1e-12, events=(up, down))
        return sol.y[0, -1] - omega * sol.t[-1] > omega
    low, high = 0.2, 0.5
    for _ in range(36):
        middle = 0.5 * (low + high)
        if arm_runs_up(middle):
            low = middle
        else:
            high = middle
    return 0.5 * (low + high)


def track_spiral(kinetic, equilibrium, strain_radius=0.0, dt=0.01,
                 coarseness=1.0, turns=3):
    """Move a step pinned at the origin by its physical-plane local law.

    Returns the last period, the final curve, and the direction angles of the
    step at the core, one per time step, during the last turn.
    """
    nodes = np.arange(int(384 / coarseness) + 1)
    mesh = 12 * (np.exp(0.005 * coarseness * nodes) - 1)   # fine near the core
    points = np.column_stack([mesh, np.zeros_like(mesh)])
    count = len(mesh) - 1
    tangent = np.empty((count, 2))
    band = np.zeros((3, count))
    spread = np.zeros(count)
    angles, crossings = [0.0], []
    old_direction, step = 0.0, 0
    while len(crossings) < turns:
        step += 1
        assert step * dt < 200, "spiral failed to turn"
        chord = np.diff(points, axis=0)
        length = np.hypot(chord[:, 0], chord[:, 1])
        tangent[:-1] = chord[:-1] + chord[1:]
        tangent[-1] = chord[-1]
        size = np.hypot(tangent[:, 0], tangent[:, 1])
        nx, ny = -tangent[:, 1] / size, tangent[:, 0] / size
        speed = support(nx, ny, kinetic)
        stiffness = ((equilibrium[0] * equilibrium[1]) ** 2
                     / support(nx, ny, equilibrium) ** 3)
        drive = speed
        if strain_radius > 0:
            r2 = points[1:, 0] ** 2 + points[1:, 1] ** 2
            drive = speed * r2 / (r2 + strain_radius ** 2)
        known = points[1:] + dt * np.column_stack([drive * nx, drive * ny])
        mean_chord = 0.5 * (length[:-1] + length[1:])
        spread[:-1] = dt * speed[:-1] * stiffness[:-1] / mean_chord ** 2
        band[0, 1:] = -spread[:-1]
        band[1] = 1 + 2 * spread
        band[2, :-1] = -spread[1:]
        points[1:] = solve_banded((1, 1), band, known, check_finite=False)
        direction = np.arctan2(points[1, 1], points[1, 0])
        turn = (direction - old_direction + np.pi) % (2 * np.pi) - np.pi
        old_direction = direction
        angles.append(angles[-1] + turn)
        target = 2 * np.pi * (len(crossings) + 1)
        if angles[-1] >= target:
            crossings.append(dt * (step - (angles[-1] - target) / turn))
        if step % 5 == 0:
            chord = np.diff(points, axis=0)
            arc = np.concatenate([[0], np.cumsum(np.hypot(chord[:, 0],
                                                          chord[:, 1]))])
            points = CubicSpline(arc, points)(mesh * min(1, arc[-1] / mesh[-1]))
            points[0] = 0
    period = crossings[-1] - crossings[-2]
    return period, points, np.array(angles[-int(period / dt) - 21:])


def rotation_extremes(angles, axes, dt=0.01):
    """Smallest and largest angular speed, seen in the plane x/axes."""
    seen = np.unwrap(np.arctan2(np.sin(angles) / axes[1],
                                np.cos(angles) / axes[0]))
    rate = (seen[20:] - seen[:-20]) / (20 * dt)
    return rate.min(), rate.max()


def arm_angle(points, radii):
    """Polar angle of the arm at given radii, relative to radius 5."""
    r = np.hypot(points[1:, 0], points[1:, 1])
    phi = np.unwrap(np.arctan2(points[1:, 1], points[1:, 0]))
    return np.interp(radii, r, phi) - np.interp(5.0, r, phi)


# Local geometry, on an ellipse of arbitrary size
wulff_error = check_wulff_shape((1.7, 0.6))
curvature_error, speed_error, stiffness_error = check_local_identities((1.7, 0.6))
assert wulff_error < 1e-5
assert curvature_error < 1e-4      # finite-difference error of h''
assert speed_error < 1e-12
assert stiffness_error < 1e-4

# Spirals
aspect = 2.0
ellipse = (np.sqrt(aspect), 1 / np.sqrt(aspect))
crossed = ellipse[::-1]
circle = (1.0, 1.0)
omega = isotropic_eigenvalue()
period_theory = 2 * np.pi / omega
period_circle, front_circle, _ = track_spiral(circle, circle)
period_match, front_match, angles_match = track_spiral(ellipse, ellipse)
period_cross, _, angles_cross = track_spiral(ellipse, crossed)
period_cross_coarse, _, _ = track_spiral(ellipse, crossed, dt=0.02,
                                         coarseness=1.5)
# 1 percent covers the first-order time step and the finite mesh
assert abs(period_circle / period_theory - 1) < 0.01
assert abs(period_match / period_theory - 1) < 0.01

# Physical plane: uneven rotation of the core direction
slow, fast = rotation_extremes(angles_match, circle)
slow_ratio, fast_ratio = slow / omega, fast / omega
assert abs(slow_ratio * aspect - 1) < 0.08   # chord direction near the core
assert abs(fast_ratio / aspect - 1) < 0.08
# Mapped plane: uniform only if both ellipses agree. The first chord has a
# direction-dependent mapped length, which leaves a few percent of unevenness.
slow, fast = rotation_extremes(angles_match, ellipse)
uneven_match = fast / slow
slow, fast = rotation_extremes(angles_cross, ellipse)
uneven_cross = fast / slow
assert uneven_match < 1.15
assert slow < 0 or uneven_cross > 1.2

radii = np.linspace(1, 12, 45)
mapped_front = front_match / np.array(ellipse)
shape_error = np.max(np.abs(arm_angle(mapped_front, radii)
                            - arm_angle(front_circle, radii)))
assert shape_error < 0.05
outer = arm_angle(mapped_front, np.array([10.0, 12.0]))
local_spacing = 2 * np.pi * 2.0 / abs(outer[1] - outer[0])
assert 0.9 < local_spacing / period_theory < 1.0   # approaches 1 far out

# Worked example: rough typical values for the (100) face of KDP in water
eV = sc.e
temperature = 310.0                  # K
cell_a, cell_c = 0.745, 0.697        # nm, four formula units per cell
edge_energy_SI = 0.020               # J/m^2, per area of step riser
driving_over_kT = 0.02
mean_speed = 1000.0                  # nm/s
shear_modulus_GPa = 10.0
diffusion_cm2 = 7e-6                 # cm^2/s, solute in water
layer_um = 30.0                      # um, stagnant boundary layer
density_ratio = 8.0                  # formula units per volume, solid/solution

kT = sc.k * temperature / eV
driving = driving_over_kT * kT
volume = cell_a ** 2 * cell_c / 4
height = cell_a / 2
edge_energy = edge_energy_SI / eV * 1e-18       # eV/nm^2
line_energy = edge_energy * height              # eV/nm
rho0 = volume / height * line_energy / driving  # nm
period = period_theory * rho0 / mean_speed
spacing = mean_speed * period
growth = height / period

# Neglected effects
burgers = np.sqrt(2 * (cell_a / 2) ** 2 + (cell_c / 2) ** 2)
shear = shear_modulus_GPa * 1e9 / eV * 1e-27    # eV/nm^3
strain_radius = burgers * np.sqrt(shear * volume / (8 * np.pi ** 2 * driving))
period_strain, _, _ = track_spiral(ellipse, ellipse, strain_radius / rho0)
assert period_strain > period_match
diffusion = diffusion_cm2 * 1e14                # nm^2/s
ions = 2                                        # ideal solution of two ions
layer_loss = (ions / driving_over_kT * growth * layer_um * 1e3
              * density_ratio / diffusion)
step_loss = (ions / driving_over_kT * height * mean_speed * ellipse[0]
             * density_ratio / (np.pi * diffusion) * np.log(spacing / height))
rho_K = np.linspace(0, 1, 1001)
exponential_law = ((np.exp(driving_over_kT) - np.exp(driving_over_kT * rho_K))
                   / np.expm1(driving_over_kT))
nonlinearity = np.max(np.abs(exponential_law - (1 - rho_K)))
smallest_stiffness = line_energy / ellipse[0] ** 3
wandering = kT / smallest_stiffness

print("TESTS")
print(f"Wulff shape, largest relative error: {wulff_error:.1e}")
print(f"curvature map, largest scaled error: {curvature_error:.1e}")
print(f"normal-speed map, largest error: {speed_error:.1e}")
print(f"stiffness formula, largest relative error: {stiffness_error:.1e}")
print(f"isotropic eigenvalue omega: {omega:.6f} v0/rho0")
print(f"period from eigenvalue: {period_theory:.4f} rho0/v0")
print(f"aspect ratio of ellipses: {aspect:.1f}")
print(f"semi-axes a, b: {ellipse[0]:.4f}, {ellipse[1]:.4f}")
print(f"tracked period, circle: {period_circle:.3f} rho0/v0")
print(f"tracked period, matched ellipses: {period_match:.3f} rho0/v0")
print(f"tracked period, crossed ellipses: {period_cross:.3f} rho0/v0")
print(f"the same, coarser mesh and time step: {period_cross_coarse:.3f} rho0/v0")
print(f"crossed over eigenvalue period: {period_cross / period_theory:.3f}")
print(f"mapped front against circle, largest angle: {shape_error:.4f} rad")
print(f"mapped spacing at R = 10 to 12 over far value: "
      f"{local_spacing / period_theory:.3f}")
print(f"slowest core rotation over mean: {slow_ratio:.3f}")
print(f"fastest core rotation over mean: {fast_ratio:.3f}")
print(f"mapped core rotation, fastest/slowest, matched: {uneven_match:.3f}")
print(f"mapped core rotation, fastest/slowest, crossed: {uneven_cross:.3f}")
print("EXAMPLE, KDP (100), rough inputs")
print(f"temperature: {temperature:.0f} K")
print(f"lattice constants a, c: {cell_a:.3f}, {cell_c:.3f} nm")
print(f"volume per formula unit: {volume:.4f} nm^3")
print(f"step height: {height:.4f} nm")
print(f"edge energy per riser area: {edge_energy_SI * 1e3:.0f} mJ/m^2")
print(f"mean step free energy gamma0: {line_energy:.4f} eV/nm")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"driving force over kT: {driving_over_kT:.3f}")
print(f"driving force: {driving:.3e} eV")
print(f"mean step speed v0: {mean_speed:.0f} nm/s")
print(f"step speeds along x, y: {mean_speed * ellipse[0]:.0f}, "
      f"{mean_speed * ellipse[1]:.0f} nm/s")
print(f"capillary length rho0: {rho0:.2f} nm")
print(f"rotation period: {period:.4f} s")
print(f"far step spacing along x, y: {spacing * ellipse[0]:.0f}, "
      f"{spacing * ellipse[1]:.0f} nm")
print(f"growth rate: {growth:.3f} nm/s = {growth * 3.6:.2f} um/h")
print("NEGLECTED EFFECTS")
print(f"shear modulus: {shear_modulus_GPa:.0f} GPa")
print(f"Burgers vector length: {burgers:.3f} nm")
print(f"radius where strain cancels driving force: {strain_radius:.2f} nm")
print(f"strain loss of driving force at rho0: "
      f"{100 * (strain_radius / rho0) ** 2:.1f} %")
print(f"period increase, softened strain: "
      f"{100 * (period_strain / period_match - 1):.1f} %")
print(f"solute diffusivity: {diffusion_cm2:.1e} cm^2/s")
print(f"boundary layer: {layer_um:.0f} um")
print(f"number density, solid over solution: {density_ratio:.0f}")
print(f"driving force lost across layer: {100 * layer_loss:.2f} %")
print(f"driving force lost near one step: {100 * step_loss:.3f} %")
print(f"nonlinear Gibbs-Thomson, speed change over v0: {100 * nonlinearity:.2f} %")
print(f"thermal length kT/smallest stiffness: {wandering:.2f} nm")
print("all tests passed")
```

It prints:

```
TESTS
Wulff shape, largest relative error: 2.5e-08
curvature map, largest scaled error: 1.5e-06
normal-speed map, largest error: 1.3e-15
stiffness formula, largest relative error: 1.8e-06
isotropic eigenvalue omega: 0.330958 v0/rho0
period from eigenvalue: 18.9848 rho0/v0
aspect ratio of ellipses: 2.0
semi-axes a, b: 1.4142, 0.7071
tracked period, circle: 19.056 rho0/v0
tracked period, matched ellipses: 19.029 rho0/v0
tracked period, crossed ellipses: 18.566 rho0/v0
the same, coarser mesh and time step: 18.632 rho0/v0
crossed over eigenvalue period: 0.978
mapped front against circle, largest angle: 0.0054 rad
mapped spacing at R = 10 to 12 over far value: 0.941
slowest core rotation over mean: 0.499
fastest core rotation over mean: 2.001
mapped core rotation, fastest/slowest, matched: 1.058
mapped core rotation, fastest/slowest, crossed: 18.325
EXAMPLE, KDP (100), rough inputs
temperature: 310 K
lattice constants a, c: 0.745, 0.697 nm
volume per formula unit: 0.0967 nm^3
step height: 0.3725 nm
edge energy per riser area: 20 mJ/m^2
mean step free energy gamma0: 0.0465 eV/nm
thermal energy kT: 0.02671 eV
driving force over kT: 0.020
driving force: 5.343e-04 eV
mean step speed v0: 1000 nm/s
step speeds along x, y: 1414, 707 nm/s
capillary length rho0: 22.60 nm
rotation period: 0.4290 s
far step spacing along x, y: 607, 303 nm
growth rate: 0.868 nm/s = 3.13 um/h
NEGLECTED EFFECTS
shear modulus: 10 GPa
Burgers vector length: 0.632 nm
radius where strain cancels driving force: 7.56 nm
strain loss of driving force at rho0: 11.2 %
period increase, softened strain: 11.4 %
solute diffusivity: 7.0e-06 cm^2/s
boundary layer: 30 um
number density, solid over solution: 8
driving force lost across layer: 2.98 %
driving force lost near one step: 0.135 %
nonlinear Gibbs-Thomson, speed change over v0: 0.25 %
thermal length kT/smallest stiffness: 1.62 nm
all tests passed
```
